# Degenerate Brooks-Herring mobility with singly and doubly charged donors: verification in Python

```python
"""Degenerate Brooks-Herring mobility at fixed electron density n.
Result under test: with fully ionized, uncompensated donors of charge Z
(donor density n/Z), mobility = 3 h^3 eps^2 / (Z m^2 e^3 F(xi)), where
F = ln(1+xi) - xi/(1+xi) and xi = pi kF a.  So Z=2 gives half of Z=1.
m: band mass, eps: static permittivity, kF: Fermi wavevector,
ks: inverse screening length, a: effective Bohr radius.
Effects outside this model are then sized for the same numbers.
SI units inside; mobilities are printed in cm2/Vs.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp, trapezoid
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import expit, spherical_jn, spherical_yn

e, hbar, h, kB, eps0 = sc.e, sc.hbar, sc.h, sc.k, sc.epsilon_0
mass_ratio, eps_r, n = 0.3, 9.0, 1e26
m, eps = mass_ratio * sc.m_e, eps_r * eps0
a = 4 * np.pi * eps * hbar**2 / (m * e**2)


def close(x, y, tol):
    return abs(x - y) <= tol * abs(y)


def F(xi):
    return np.log1p(xi) - xi / (1 + xi)


def mobility_formula(density, donors, Z):
    xi = np.pi * (3 * np.pi**2 * density)**(1 / 3) * a
    return 3 * h**3 * eps**2 * density / (donors * Z**2 * m**2 * e**3 * F(xi))


def rate_formula(k, ks, donors, Z):
    return (donors * Z**2 * e**4 * m * F(4 * k**2 / ks**2)
            / (8 * np.pi * hbar**3 * eps**2 * k**3))


def density_of_energy(E):
    return (2 * m * E / hbar**2)**1.5 / (3 * np.pi**2)


def states_per_energy(E):
    """Both spins, by central difference of the electron density."""
    d = 1e-4 * E
    return (density_of_energy(E + d) - density_of_energy(E - d)) / (2 * d)


def lindhard(x):
    if x < 1e-5 or abs(x - 1) < 1e-12:
        return 1.0 if x < 0.5 else 0.5
    return 0.5 + (1 - x*x) / (4*x) * np.log(abs((1 + x) / (1 - x)))


def golden_rule_rate(k, ks, donors, Z, screen=lambda x: 1.0):
    """Momentum relaxation rate by quadrature over u = 1 - cos(angle)."""
    def integrand(u):
        q2 = 2 * k**2 * u
        s = screen(np.sqrt(u / 2))
        return 0.5 * u * (k**2 / (q2 + ks**2 * s))**2
    average = quad(integrand, 0, 2, epsabs=1e-12, epsrel=1e-9)[0]
    average *= (Z * e**2 / (eps * k**2))**2
    g = states_per_energy((hbar * k)**2 / (2 * m))
    return 2 * np.pi / hbar * donors * g / 2 * average


kF = (3 * np.pi**2 * n)**(1 / 3)
EF = (hbar * kF)**2 / (2 * m)
vF = hbar * kF / m
ks = np.sqrt(e**2 / eps * states_per_energy(EF))
xi = np.pi * kF * a
assert close(4 * kF**2 / ks**2, xi, 1e-6)

# Fourier transform of the screened potential, from its radial integral
for q in (0.5, 2.0):
    transform = quad(lambda r: 4*np.pi*np.exp(-r)*np.sin(q*r)/q, 0, 40)[0]
    assert close(transform, 4 * np.pi / (q**2 + 1), 1e-7)

# Closed relaxation rate against the golden rule, at several wavevectors
for factor in (0.4, 1.0, 1.7):
    assert close(rate_formula(factor * kF, ks, n, 1),
                 golden_rule_rate(factor * kF, ks, n, 1), 1e-6)

tau = {Z: 1 / golden_rule_rate(kF, ks, n / Z, Z) for Z in (1, 2)}
mu = {Z: 1e4 * e * tau[Z] / m for Z in (1, 2)}
for Z in (1, 2):
    assert close(1e4 * mobility_formula(n, n / Z, Z), mu[Z], 1e-6)
assert abs(mu[1] - 148) < 0.5 and abs(mu[2] - 74) < 0.5
mu_same_donors = 1e4 * mobility_formula(2 * n, n, 2)

# Exact scattering by the screened donor; lengths in units of a
k_a, ks_a = kF * a, ks * a
ell = np.arange(17)


def phase_shifts(Z, kappa):
    """Phase shifts modulo pi from the radial equation, all l together."""
    r0, r1 = 1e-3, 25 / kappa
    L = len(ell)

    def slope(r, y):
        w = ell*(ell + 1) / r**2 - 2*Z*np.exp(-kappa*r) / r - k_a**2
        return np.concatenate((y[L:], w * y[:L]))
    start = np.concatenate((np.full(L, r0), ell + 1 - Z * r0 / (ell + 1)))
    sol = solve_ivp(slope, (r0, r1), start, method="DOP853",
                    rtol=1e-9, atol=1e-11)
    assert sol.success
    u, du = sol.y[:L, -1], sol.y[L:, -1]
    x = k_a * r1
    j, y = spherical_jn(ell, x), spherical_yn(ell, x)
    dj = spherical_jn(ell, x, derivative=True)
    dy = spherical_yn(ell, x, derivative=True)
    b = du - u / r1
    return np.arctan((k_a * dj * u - b * j) / (k_a * dy * u - b * y))


def transport_section(delta):
    return (4 * np.pi / k_a**2
            * np.sum(ell[1:] * np.sin(delta[:-1] - delta[1:])**2))


def phase_mobility(Z, kappa):
    sigma = transport_section(phase_shifts(Z, kappa)) * a**2
    return 1e4 * e / (m * (n / Z) * vF * sigma)


def friedel_charge(Z, kappa):
    """Screening charge; s-wave shift of an attractive donor lies in (0, pi)."""
    delta = phase_shifts(Z, kappa)
    delta[0] = np.mod(delta[0], np.pi)
    return 2 / np.pi * np.sum((2 * ell + 1) * delta)


# Weak charges of both signs: odd orders beyond Born cancel in the mean
weak = 0.02
even = {}
for c in (weak, 2 * weak):
    plus, minus = phase_shifts(c, ks_a), phase_shifts(-c, ks_a)
    even[c] = 0.5 * (transport_section(plus) + transport_section(minus))
    if c == weak:
        charge = np.sum((2 * ell + 1) * (plus - minus)) / np.pi
        assert close(charge, weak, 5e-3)
born_section = golden_rule_rate(kF, ks, n, 1) / (n * vF * a**2)
assert close(even[weak] / weak**2, born_section, 5e-3)
assert close(even[2 * weak] / even[weak], 4.0, 1e-2)

mu_phase = {Z: phase_mobility(Z, ks_a) for Z in (1, 2)}
charge_TF = {Z: friedel_charge(Z, ks_a) for Z in (1, 2)}
kappa_F = {Z: brentq(lambda x: friedel_charge(Z, x) - Z, 1.2, 4.0,
                     xtol=1e-6) for Z in (1, 2)}
mu_friedel = {Z: phase_mobility(Z, kappa_F[Z]) for Z in (1, 2)}
for Z in (1, 2):
    assert abs(friedel_charge(Z, kappa_F[Z]) - Z) < 1e-3


def lowest_s_level(Z, kappa):
    """Lowest s level in a box of radius 40 a; positive means unbound."""
    step = 0.01
    r = step * np.arange(1, 4000)
    diagonal = 1 / step**2 - Z * np.exp(-kappa * r) / r
    off = np.full(len(r) - 1, -0.5 / step**2)
    return eigh_tridiagonal(diagonal, off, eigvals_only=True,
                            select="i", select_range=(0, 0))[0]


assert close(lowest_s_level(1, 0.0), -0.5, 1e-3)
meV = 1e3 * hbar**2 / (m * a**2) / e
level = {Z: meV * lowest_s_level(Z, ks_a) for Z in (1, 2)}
level_F2 = meV * lowest_s_level(2, kappa_F[2])
assert level[2] < 0 < level[1]

# Wavevector-dependent screening, still in the Born approximation
for x in (0.3, 0.6):
    direct = quad(lambda p: p*np.log(abs((p + x)/(p - x)))/(2*x),
                  0, 1, points=[x], limit=200)[0]
    assert close(direct, lindhard(x), 1e-5)
mu_lindhard = {Z: 1e4 * e / m / golden_rule_rate(kF, ks, n/Z, Z, lindhard)
               for Z in (1, 2)}


def thermal_mobility(T, Z):
    """Boltzmann average with screening at temperature T; energies in eV."""
    kT = kB * T / e
    E = np.linspace(1e-5, EF / e + 40 * kT, 20001)
    C = (2 * m * e)**1.5 / (2 * np.pi**2 * hbar**3)

    def excess(c):
        return C * trapezoid(np.sqrt(E) * expit((c - E) / kT), E) / n - 1
    chem = brentq(excess, 0.5 * EF / e, 1.2 * EF / e)
    f = expit((chem - E) / kT)
    window = f * (1 - f) / kT
    ks_T = np.sqrt(e / eps * C * trapezoid(np.sqrt(E) * window, E))
    k = np.sqrt(2 * m * E * e) / hbar
    times = 1 / rate_formula(k, ks_T, n / Z, Z)
    weight = E**1.5 * window
    return 1e4*e/m * trapezoid(weight * times, E) / trapezoid(weight, E)


T = 300.0
assert close(thermal_mobility(10.0, 1), mu[1], 1e-3)
mu_T = {Z: thermal_mobility(T, Z) for Z in (1, 2)}

# Polar optical phonons at the Fermi level, treated as nearly elastic.
# The screened case uses ks with the static eps_r.  The coupling already
# holds the lattice response, so screening by the electrons alone would use
# eps_inf: about 540 cm2/Vs, with totals of 116 and 65 (ratio 0.56).
# The totals add phonon rates at T to zero-temperature donor rates.
eps_inf, phonon_eV = 4.0, 0.05
w = phonon_eV * e
contrast = 1 / eps_inf - 1 / eps_r
coupling = e**2 * w * contrast / (2 * eps0)      # |M|^2 q^2 times volume
# Coupling checked by the second-order polaron energy, alpha times w
q0 = np.sqrt(2 * m * w) / hbar
shift = coupling*q0/(2*np.pi**2*w) * quad(lambda s: 1/(1 + s*s), 0, np.inf)[0]
alpha = e**2*contrast/(4*np.pi*eps0*hbar) * np.sqrt(m / (2 * w))
assert close(shift, alpha * w, 1e-6)
x = w / (kB * T)
bose = 1 / np.expm1(x)
absorb = bose * quad(lambda s: expit(-s)*expit(s + x), -40, 40)[0]
emit = (bose + 1) * quad(lambda s: expit(-s)*expit(s - x), -40, 40)[0]
thermal = 2 * x * bose * (bose + 1)
assert close(absorb + emit, thermal, 1e-6)


def phonon_mobility(screened):
    b = 2 / xi if screened else 0.0
    average = quad(lambda u: 0.5 * (u / (u + b))**2 if u > 0 else 0.5,
                   0, 2)[0] / (2 * kF**2)
    rate = (2*np.pi/hbar * states_per_energy(EF)/2
            * coupling * average * thermal)
    return 1e4 * e / (m * rate)


mu_ph = {s: phonon_mobility(s) for s in (False, True)}
total = {Z: 1 / (1 / mu[Z] + 1 / mu_ph[True]) for Z in (1, 2)}
assert total[2] / total[1] > 0.5


def pair(label, values, unit="cm2/Vs"):
    print(f"{label}, Z=1 and Z=2: {values[1]:.1f}, {values[2]:.1f} {unit}")


print(f"electron density: {n*1e-6:.1e} cm^-3")
print(f"band mass: {mass_ratio} m_e; static dielectric constant: {eps_r}")
print(f"effective Bohr radius a: {a*1e9:.4f} nm")
print(f"Fermi wavevector kF: {kF*1e-9:.4f} nm^-1")
print(f"Fermi energy: {EF/e:.4f} eV; Fermi velocity: {vF:.3e} m/s")
print(f"screening length 1/ks: {1e9/ks:.4f} nm")
print(f"xi: {xi:.4f}; F(xi): {F(xi):.4f}")
print(f"prefactor 3h^3eps^2/(m^2e^3): {mu[1]*F(xi):.2f} cm2/Vs")
for Z in (1, 2):
    print(f"Z={Z}: donor density {n/Z*1e-6:.1e} cm^-3")
    print(f"Z={Z}: relaxation time {tau[Z]*1e15:.2f} fs")
    print(f"Z={Z}: mean free path {vF*tau[Z]*1e9:.2f} nm,"
          f" kF times path {kF*vF*tau[Z]:.1f}")
    print(f"Z={Z}: Brooks-Herring mobility {mu[Z]:.2f} cm2/Vs"
          f" = {mu[Z]*1e-4:.6f} m2/Vs")
print(f"mobility ratio Z=2 to Z=1: {mu[2]/mu[1]:.4f}")
print(f"Z=2 at donor density 1e20 cm^-3 (n doubled): {mu_same_donors:.2f}"
      f" cm2/Vs, ratio to Z=1 {mu_same_donors/mu[1]:.4f}")
pair("phase-shift mobility, same potential", mu_phase)
print(f"its ratio: {mu_phase[2]/mu_phase[1]:.3f}")
print(f"Friedel charge of that potential, Z=1 and Z=2:"
      f" {charge_TF[1]:.3f}, {charge_TF[2]:.3f}")
print(f"Friedel-adjusted screening length, Z=1 and Z=2:"
      f" {a*1e9/kappa_F[1]:.4f}, {a*1e9/kappa_F[2]:.4f} nm")
pair("phase-shift mobility, Friedel-adjusted", mu_friedel)
print(f"its ratio: {mu_friedel[2]/mu_friedel[1]:.3f}")
print("lowest s level in a large box (positive = unbound):")
pair("  Thomas-Fermi screening", level, "meV")
print(f"  Friedel-adjusted, Z=2: {level_F2:.2f} meV")
pair("Born mobility with Lindhard screening", mu_lindhard)
print(f"temperature: {T:.0f} K; kT/EF: {kB*T/EF:.4f}")
pair("Born mobility at that temperature", mu_T)
print(f"phonon inputs: eps_inf {eps_inf}, energy {phonon_eV*1e3:.0f} meV")
print(f"phonon-limited mobility, unscreened: {mu_ph[False]:.0f} cm2/Vs")
print(f"phonon-limited mobility, screened with eps_r: {mu_ph[True]:.0f} cm2/Vs")
pair("donors plus screened phonons", total)
print(f"its ratio: {total[2]/total[1]:.3f}")
print("PASS")
```

Running it gives:

```
electron density: 1.0e+20 cm^-3
band mass: 0.3 m_e; static dielectric constant: 9.0
effective Bohr radius a: 1.5875 nm
Fermi wavevector kF: 1.4360 nm^-1
Fermi energy: 0.2619 eV; Fermi velocity: 5.541e+05 m/s
screening length 1/ks: 0.9318 nm
xi: 7.1616; F(xi): 1.2220
prefactor 3h^3eps^2/(m^2e^3): 180.43 cm2/Vs
Z=1: donor density 1.0e+20 cm^-3
Z=1: relaxation time 25.19 fs
Z=1: mean free path 13.96 nm, kF times path 20.0
Z=1: Brooks-Herring mobility 147.66 cm2/Vs = 0.014766 m2/Vs
Z=2: donor density 5.0e+19 cm^-3
Z=2: relaxation time 12.59 fs
Z=2: mean free path 6.98 nm, kF times path 10.0
Z=2: Brooks-Herring mobility 73.83 cm2/Vs = 0.007383 m2/Vs
mobility ratio Z=2 to Z=1: 0.5000
Z=2 at donor density 1e20 cm^-3 (n doubled): 64.23 cm2/Vs, ratio to Z=1 0.4350
phase-shift mobility, same potential, Z=1 and Z=2: 113.8, 55.2 cm2/Vs
its ratio: 0.485
Friedel charge of that potential, Z=1 and Z=2: 1.073, 2.277
Friedel-adjusted screening length, Z=1 and Z=2: 0.8983, 0.8694 nm
phase-shift mobility, Friedel-adjusted, Z=1 and Z=2: 118.3, 58.2 cm2/Vs
its ratio: 0.492
lowest s level in a large box (positive = unbound):
  Thomas-Fermi screening, Z=1 and Z=2: 0.3, -13.4 meV
  Friedel-adjusted, Z=2: -8.91 meV
Born mobility with Lindhard screening, Z=1 and Z=2: 136.9, 68.5 cm2/Vs
temperature: 300 K; kT/EF: 0.0987
Born mobility at that temperature, Z=1 and Z=2: 152.2, 76.1 cm2/Vs
phonon inputs: eps_inf 4.0, energy 50 meV
phonon-limited mobility, unscreened: 184 cm2/Vs
phonon-limited mobility, screened with eps_r: 344 cm2/Vs
donors plus screened phonons, Z=1 and Z=2: 103.3, 60.8 cm2/Vs
its ratio: 0.588
PASS
```
